# From bare self-energy diagrams to skeletons with dressed lines: a numerical check

```python
"""
Result under test: the proper self-energy written with bare lines G0 equals the
sum of skeleton diagrams with dressed lines G, each bare diagram arising once.

Diagram code: vertices 0..2n-1; vertices 2k and 2k+1 are the two ends of one
interaction; lines[v] is the vertex reached by the particle line leaving v.
The line arriving at vertex 0 is the root: it joins the amputated exit to the
amputated entrance and is never dressed.

Model: H = eps*(n_up + n_dn) + U*n_up*n_dn, energies measured from the chemical
potential; u = tau/hbar in 1/eV; G(u) = -<T c(u) c^dagger(0)>.
"""
from collections import Counter
from itertools import permutations, product
from math import factorial
import numpy as np
import mpmath as mp
from scipy.constants import k as boltzmann, e as charge

MAX_ORDER = 4


def canonical(lines):
    """Relabel by walking from the root; None if the diagram is disconnected."""
    label, order = {}, []

    def add_interaction(v):
        for end in (v, v ^ 1):
            label[end] = len(order)
            order.append(end)

    add_interaction(0)
    i = 0
    while i < len(order):
        target = lines[order[i]]
        if target not in label:
            add_interaction(target)
        i += 1
    if len(order) < len(lines):
        return None
    return tuple(label[lines[v]] for v in order)


def two_line_cuts(lines):
    """Interaction sets (bit masks) whose boundary is crossed by two lines."""
    cuts = []
    for mask in range(1, 2 ** (len(lines) // 2) - 1):
        crossing = [v for v, w in enumerate(lines)
                    if (mask >> (v // 2)) & 1 != (mask >> (w // 2)) & 1]
        assert len(crossing) >= 2 and len(crossing) % 2 == 0
        if len(crossing) == 2:
            cuts.append((mask, crossing))
    return cuts


def closed_loops(lines):
    """Number of particle loops, not counting the one closed by the root."""
    seen, cycles = set(), 0
    for v in range(len(lines)):
        if v not in seen:
            cycles += 1
            while v not in seen:
                seen.add(v)
                v = lines[v]
    return cycles - 1


def spin_allowed(lines):
    """True if an interaction between opposite spins only can realize it."""
    spin, stack = {0: 0}, [0]
    while stack:
        v = stack.pop()
        for w, s in ((lines[v], spin[v]), (v ^ 1, 1 - spin[v])):
            if w not in spin:
                spin[w] = s
                stack.append(w)
            elif spin[w] != s:
                return False
    return True


def dress(bases, connected, n):
    """Put connected G diagrams on all internal lines, total order n."""
    made = []
    for m in range(1, n + 1):
        for base in bases[m]:
            internal = [v for v in range(2 * m) if base[v] != 0]
            for orders in product(range(n - m + 1), repeat=len(internal)):
                if sum(orders) != n - m:
                    continue
                for parts in product(*(connected[q] for q in orders)):
                    lines, loops = list(base), closed_loops(base)
                    for v, part in zip(internal, parts):
                        if part:
                            shift, target = len(lines), lines[v]
                            lines += [shift + w for w in part]
                            lines[v] = shift
                            lines[shift + part.index(0)] = target
                            loops += closed_loops(part)
                    made.append((canonical(lines), base, loops))
    return made


def strip_insertions(lines):
    """Remove the maximal insertions, testing how insertions overlap."""
    insertions = {mask for mask, _ in two_line_cuts(lines) if not mask & 1}
    for a in insertions:
        for b in insertions:
            if a & b:
                assert (a | b) in insertions
    maximal = [a for a in insertions
               if not any(a != b and a & b == a for b in insertions)]
    for a in maximal:
        for b in maximal:
            if a != b:
                assert a & b == 0
                assert not any((a >> (v // 2)) & 1 and (b >> (w // 2)) & 1
                               for v, w in enumerate(lines))
    removed = sum(maximal)
    kept = [v for v in range(len(lines)) if not (removed >> (v // 2)) & 1]
    reduced = {}
    for v in kept:
        w = lines[v]
        while (removed >> (w // 2)) & 1:
            w = lines[w]
        reduced[v] = w
    return canonical(reduced)


# Brute-force enumeration of all rooted connected diagrams
connected, proper, skeleton = {0: [()]}, {}, {}
for n in range(1, MAX_ORDER + 1):
    tally = Counter(canonical(p) for p in permutations(range(2 * n)))
    tally.pop(None, None)
    # no symmetry factors: every diagram has the full number of labelings
    assert set(tally.values()) == {2 ** (n - 1) * factorial(n - 1)}
    connected[n] = sorted(tally)
    proper[n], skeleton[n] = [], []
    for d in connected[n]:
        cuts = two_line_cuts(d)
        root = d.index(0)
        if not any(root in crossing for _, crossing in cuts):
            proper[n].append(d)
            if not cuts:
                skeleton[n].append(d)

print("DIAGRAM COUNTS (numbers of diagrams)")
for n in range(1, MAX_ORDER + 1):
    made = dress(skeleton, connected, n)
    names = [item[0] for item in made]
    assert len(names) == len(set(names))
    assert set(names) == set(proper[n])
    for diagram, base, loops in made:
        assert closed_loops(diagram) == loops
        assert strip_insertions(diagram) == base
    chains = sum(len(proper[q]) * len(connected[n - q])
                 for q in range(1, n + 1))
    assert chains == len(connected[n])
    by_skeleton = Counter(len(base) // 2 for _, base, _ in made)
    overcount = len(dress(proper, connected, n))
    assert overcount > len(proper[n]) or n == 1
    print(f"order {n}: connected G {len(connected[n])}, proper "
          f"{len(proper[n])}, skeleton {len(skeleton[n])}")
    print(f"  proper ones by order of their skeleton: "
          f"{[by_skeleton[m] for m in range(1, n + 1)]}")
    print(f"  produced if all proper diagrams are dressed: {overcount}")
spin_skeletons = [sum(map(spin_allowed, skeleton[n])) for n in (1, 2, 3)]
spin_proper = [sum(map(spin_allowed, proper[n])) for n in (1, 2, 3)]
assert spin_skeletons == [1, 1, 2]
print("opposite-spin interaction, orders 1-3: skeletons", spin_skeletons,
      "proper", spin_proper)

# Single interacting level: values of the diagrams
eps, U, temperature = 0.1, 0.2, 3000.0
kT = boltzmann * temperature / charge
beta = 1.0 / kT
E0 = np.pi * kT
n0 = 1.0 / (np.exp(beta * eps) + 1.0)
nodes, weights = np.polynomial.legendre.leggauss(30)


def segment(a, b):
    return 0.5 * (b - a) * nodes + 0.5 * (a + b), 0.5 * (b - a) * weights


def bare_line(u):
    return np.where(u > 0, -(1 - n0), n0) * np.exp(-eps * u)


def split_integral(integrand, u):
    """Integral over s from 0 to beta, with a possible jump at s = u."""
    total = 0.0
    for a, b in ((0.0, u), (u, beta)):
        s, w = segment(a, b)
        total += np.sum(w * integrand(s))
    return total


def first_order_line(u):
    if u < 0:
        return -first_order_line(u + beta)
    return U * n0 * split_integral(
        lambda s: bare_line(u - s) * bare_line(s), u)


def to_energy(function, energy):
    u, w = segment(0.0, beta)
    values = np.array([function(x) for x in u])
    return np.sum(w * np.exp(1j * energy * u) * values)


def second_skeleton(u):
    return -U**2 * bare_line(u)**2 * bare_line(-u)


def second_skeleton_one_dressed(u):
    return -U**2 * (2 * bare_line(u) * first_order_line(u) * bare_line(-u)
                    + bare_line(u)**2 * first_order_line(-u))


def particle_particle(u):
    return U**3 * bare_line(-u) * split_integral(
        lambda s: (bare_line(u - s) * bare_line(s))**2, u)


def particle_hole(u):
    return U**3 * bare_line(u) * split_integral(
        lambda s: bare_line(u - s) * bare_line(s)
        * bare_line(s - u) * bare_line(-s), u)


# The second-order skeleton has a closed form, needed at all energies below
for index in range(3):
    energy = (2 * index + 1) * E0
    closed_form = U**2 * n0 * (1 - n0) / (1j * energy - eps)
    assert abs(to_energy(second_skeleton, energy) - closed_form) < 1e-11

# Densities of the dressed line by Matsubara sums with the 1/E^2 tail added
count = 20000
energies = (2 * np.arange(count) + 1) * E0
g = 1.0 / (1j * energies - eps)


def density(line, static_part):
    tail = -static_part * 2 * kT / ((2 * np.pi * kT)**2 * count)
    return 2 * kT * np.sum(line.real) + tail


hartree1 = U * n0
n1 = density(hartree1 * g**2, hartree1)
assert abs(n1 + first_order_line(beta)) < 1e-10
hartree2 = U * n1
sigma2_all = hartree2 + U**2 * n0 * (1 - n0) * g
n2 = density(g**2 * sigma2_all + hartree1**2 * g**3, hartree2)
hartree3 = U * n2

skeleton2 = to_energy(second_skeleton, E0)
dressed2 = to_energy(second_skeleton_one_dressed, E0)
ladder_pp = to_energy(particle_particle, E0)
ladder_ph = to_energy(particle_hole, E0)
skeleton_sums = [hartree1, hartree2 + skeleton2,
                 hartree3 + dressed2 + ladder_pp + ladder_ph]

# Exact self-energy from the Lehmann sum over the four states of the level
mp.mp.dps = 30


def exact_sigma(interaction):
    b, level, z = mp.mpf(beta), mp.mpf(eps), mp.mpc(0, E0)
    partition, green = mp.mpf(0), mp.mpc(0)
    for other in (0, 1):
        low = level * other
        high = level * (1 + other) + interaction * other
        weight = mp.exp(-b * low) + mp.exp(-b * high)
        partition += weight
        green += weight / (z + low - high)
    return z - level - partition / green


coefficients = mp.taylor(exact_sigma, 0, 3)
exact_orders = [complex(coefficients[q]) * U**q for q in (1, 2, 3)]
for from_skeletons, from_exact in zip(skeleton_sums, exact_orders):
    assert abs(from_skeletons - from_exact) < 1e-9
exact_total = complex(exact_sigma(mp.mpf(U)))
third_order_total = sum(skeleton_sums)
double_counted = skeleton_sums[1] + hartree2
assert abs(double_counted - exact_orders[1]) > 1e-3


def show(name, value):
    value = complex(value)
    print(f"{name}: {value.real:+.7f} {value.imag:+.7f} i eV")


print("SINGLE LEVEL (complex values at the lowest Matsubara energy)")
print(f"eps = {eps} eV, U = {U} eV, T = {temperature:.0f} K")
print(f"k_B T = {kT:.6f} eV, lowest Matsubara energy = {E0:.6f} eV")
print(f"density per spin (dimensionless), order 0: {n0:.7f}")
print(f"density per spin (dimensionless), order 1: {n1:+.7f}")
print(f"density per spin (dimensionless), order 2: {n2:+.7f}")
show("order 1, Hartree with G0", hartree1)
show("order 2, Hartree with first-order G", hartree2)
show("order 2, second-order skeleton with G0", skeleton2)
show("order 3, Hartree with second-order G", hartree3)
show("order 3, second-order skeleton, one line dressed", dressed2)
show("order 3, particle-particle skeleton", ladder_pp)
show("order 3, particle-hole skeleton", ladder_ph)
for q in range(3):
    show(f"order {q + 1}, sum of skeleton terms", skeleton_sums[q])
    show(f"order {q + 1}, Taylor term of exact self-energy", exact_orders[q])
show("order 2 with dressed Hartree term counted twice", double_counted)
show("sum through order 3", third_order_total)
show("exact self-energy", exact_total)
print(f"distance of sum from exact: "
      f"{abs(third_order_total - exact_total):.7f} eV")
print("finished without a failed check")
```

It prints:

```
DIAGRAM COUNTS (numbers of diagrams)
order 1: connected G 2, proper 2, skeleton 2
  proper ones by order of their skeleton: [2]
  produced if all proper diagrams are dressed: 2
order 2: connected G 10, proper 6, skeleton 2
  proper ones by order of their skeleton: [4, 2]
  produced if all proper diagrams are dressed: 10
order 3: connected G 74, proper 42, skeleton 10
  proper ones by order of their skeleton: [20, 12, 10]
  produced if all proper diagrams are dressed: 98
order 4: connected G 706, proper 414, skeleton 82
  proper ones by order of their skeleton: [148, 84, 100, 82]
  produced if all proper diagrams are dressed: 1234
opposite-spin interaction, orders 1-3: skeletons [1, 1, 2] proper [1, 2, 8]
SINGLE LEVEL (complex values at the lowest Matsubara energy)
eps = 0.1 eV, U = 0.2 eV, T = 3000 K
k_B T = 0.258520 eV, lowest Matsubara energy = 0.812165 eV
density per spin (dimensionless), order 0: 0.4044837
density per spin (dimensionless), order 1: -0.0753757
density per spin (dimensionless), order 2: +0.0196162
order 1, Hartree with G0: +0.0808967 +0.0000000 i eV
order 2, Hartree with first-order G: -0.0150751 +0.0000000 i eV
order 2, second-order skeleton with G0: -0.0014389 -0.0116863 i eV
order 3, Hartree with second-order G: +0.0039232 +0.0000000 i eV
order 3, second-order skeleton, one line dressed: -0.0010432 +0.0009810 i eV
order 3, particle-particle skeleton: -0.0002652 +0.0023111 i eV
order 3, particle-hole skeleton: -0.0002681 -0.0021777 i eV
order 1, sum of skeleton terms: +0.0808967 +0.0000000 i eV
order 1, Taylor term of exact self-energy: +0.0808967 +0.0000000 i eV
order 2, sum of skeleton terms: -0.0165141 -0.0116863 i eV
order 2, Taylor term of exact self-energy: -0.0165141 -0.0116863 i eV
order 3, sum of skeleton terms: +0.0023467 +0.0011143 i eV
order 3, Taylor term of exact self-energy: +0.0023467 +0.0011143 i eV
order 2 with dressed Hartree term counted twice: -0.0315892 -0.0116863 i eV
sum through order 3: +0.0667293 -0.0105720 i eV
exact self-energy: +0.0664536 -0.0103262 i eV
distance of sum from exact: 0.0003693 eV
finished without a failed check
```
